## Virtual-source parameters from a two-cell channel

**Conventions.** The drain current $I$, the elementary charge $q$ and the areal inversion charge $Q$ at the virtual source $x_0$ are positive magnitudes. With $V$ the drain-source voltage across the intrinsic channel,

$$I=WQ\,v_{x0}F_{\rm sat},\qquad F_{\rm sat}=\frac{V/V_{\rm DSAT}}{\left[1+(V/V_{\rm DSAT})^{\beta}\right]^{1/\beta}},\quad \beta>0 .$$

Hence $F_{\rm sat}\to V/V_{\rm DSAT}$ at small $V$ and $F_{\rm sat}\to1$ at large $V$. The apparent mobility is defined by $I=WQ\mu_{\rm app}V/L$ at small $V$, so matching gives $V_{\rm DSAT}=v_{x0}L/\mu_{\rm app}$.

**Model.** Split the channel into cell 1, of length $l$ next to $x_0$, and cell 2, of length $L-l$. The cells reflect carriers incoherently with probabilities $r_1,r_2$ and transmit the rest. Carriers are non-degenerate, and both streams at $x_0$ have mean speed $v_T=\sqrt{2k_BT/\pi m}$. Source and drain inject fluxes per width $J_S$ and $J_D=J_Se^{-qV/k_BT}$. Between the cells, the forward flux $a$ and backward flux $b$ obey

$$a=(1-r_1)J_S+r_1b,\qquad b=r_2a+(1-r_2)J_D .$$

**Small $V$.** Solving,

$$a-b=\mathcal T(J_S-J_D),\qquad \mathcal T=\frac{(1-r_1)(1-r_2)}{1-r_1r_2}.$$

To lowest order $Q=2qJ_S/v_T$ and $J_S-J_D=J_S\,qV/k_BT$, so

$$\mu_{\rm app}=\frac{v_TL\,\mathcal T}{2k_BT/q}.$$

**Large $V$.** Let no carrier return from cell 2 to cell 1. Then $I=WqJ_S(1-r_1)$ and $Q=qJ_S(1+r_1)/v_T$, which give

$$v_{x0}=v_T\frac{1-r_1}{1+r_1},\qquad V_{\rm DSAT}=\frac{2k_BT}{q}\,\frac{1-r_1r_2}{(1+r_1)(1-r_2)} .$$

**Uniform mean free path.** For a uniform backscattering mean free path $\lambda$, a cell of length $d$ has $r=d/(d+\lambda)$. Two such cells in series give $\mathcal T=\lambda/(\lambda+L)$, the transmission of one cell of length $L$, so the division does not alter $\mathcal T$. Substitution yields

$$v_{x0}=v_T\frac{\lambda}{\lambda+2l},\qquad V_{\rm DSAT}=\frac{2k_BT}{q}\,\frac{\lambda+L}{\lambda+2l}.$$

**Series resistance.** Put $R_S$ at both source and drain. With terminal voltages $V_{GS},V_{DS}$, DIBL coefficient $\delta$ and $F_{\rm sat}=1$, the charge is

$$Q=C_{\rm inv}\left[V_{GS}-IR_S-V_{T0}+\delta(V_{DS}-2IR_S)\right].$$

Define the apparent velocity $v=I/(WQ_0)$, where $Q_0=C_{\rm inv}(V_{GS}-V_{T0}+\delta V_{DS})$. Inserting $Q=Q_0-C_{\rm inv}IR_S(1+2\delta)$ into $I=WQv_{x0}$ gives

$$v=\frac{v_{x0}}{1+WC_{\rm inv}R_Sv_{x0}(1+2\delta)} .$$

**Numbers.** Take a model nFET with $L=$ 32 nm, $T=$ 300 K and $R_SW=$ 80 Ω µm. Assumed parameters are $m=$ 0.2 $m_e$, $\lambda=$ 12 nm, $l=$ 4 nm, $C_{\rm inv}=$ 0.025 F/m² and $\delta=$ 0.1.

| Quantity | Value |
|---|---|
| $r_1,\ r_2$ | 0.250, 0.700 |
| $v_T$ | 1.20 × 10⁷ cm/s |
| $v_{x0}$ | 7.22 × 10⁶ cm/s |
| $\mu_{\rm app}$ | 203 cm²/(V s) |
| $V_{\rm DSAT}$, two cells | 114 mV |
| $V_{\rm DSAT}$, uniform-$\lambda$ formula | 114 mV |
| $v$ | 6.15 × 10⁶ cm/s |

The resistances lower the apparent velocity by 14.8 percent. At $V_{GS}-V_{T0}=$ 0.5 V and $V_{DS}=$ 0.9 V, the saturated current is $I/W=vQ_0=$ 907 A/m.